# Rate-constant derivatives from unperturbed kinetic Monte Carlo runs of epitaxial growth: a numerical check

```python
# RESULT UNDER TEST
# For a continuous-time Markov (kinetic Monte Carlo) path on [0, t] with
# propensities a_j = k_j h_j(x), the derivative of ln(path density) with respect
# to ln k_j is W_j = N_j - integral of a_j dt  (N_j = number of class-j events),
# and d<f>/d ln k_j = <f W_j> + <explicit derivative of f>.
# MODEL: top terrace of a small Al(100) island. Classes: 0 deposition per site,
# 1 exchange diffusion per diagonal direction, 2 descent per outward diagonal.
# A nearest-neighbour adatom pair is a stable nucleus and ends the evolution.
# Reference values: numerical solution of the master equation, differentiated
# by central differences. Energies in eV, times in s, temperature in K.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.stats import poisson

KB = const.k / const.e
NAMES = ("deposition", "exchange", "descent")
PREFACTOR = 1.0e13       # 1/s, rough
E_EXCHANGE = 0.25        # eV, rough
E_STEP = 0.02            # eV, rough additional barrier at the island edge
TEMPERATURE = 100.0      # K
FLUX = 0.02              # ML/s, i.e. atoms per site per second
T_END = 10.0             # s
N_RUNS = 300000


def rate_constants(e_ex=E_EXCHANGE, e_step=E_STEP, temp=TEMPERATURE):
    return np.array([FLUX, PREFACTOR * np.exp(-e_ex / (KB * temp)),
                     PREFACTOR * np.exp(-(e_ex + e_step) / (KB * temp))])


class Terrace:
    """All configurations without a nucleus, and every event leaving them."""

    def __init__(self, nx, ny):
        site = {(x, y): x * ny + y for x in range(nx) for y in range(ny)}
        near, diag = {}, {}
        for (x, y), i in site.items():
            near[i] = sum(1 << site[q] for q in
                          ((x+1, y), (x-1, y), (x, y+1), (x, y-1)) if q in site)
            diag[i] = [site.get((x + dx, y + dy))
                       for dx in (1, -1) for dy in (1, -1)]
        self.site, self.ids = site, {0: 0}
        order, events = [0], []

        def label(config):
            if config not in self.ids:
                self.ids[config] = len(order)
                order.append(config)
            return self.ids[config]

        for config in order:          # the list grows while it is traversed
            here = self.ids[config]
            for i in range(nx * ny):
                if (config >> i) & 1 or near[i] & config:
                    events.append((here, -1, 0))
                else:
                    events.append((here, label(config | (1 << i)), 0))
                if not (config >> i) & 1:
                    continue
                rest = config ^ (1 << i)
                for j in diag[i]:
                    if j is None:
                        events.append((here, label(rest), 2))
                    elif (config >> j) & 1:
                        continue
                    elif near[j] & rest:
                        events.append((here, -1, 1))
                    else:
                        events.append((here, label(rest | (1 << j)), 1))
        self.n = len(order)           # index n denotes the nucleated state
        self.source, self.target, self.cls = np.array(events).T
        self.target = np.where(self.target < 0, self.n, self.target)
        self.first = np.searchsorted(self.source, np.arange(self.n + 1))
        self.h = np.zeros((self.n, 3))
        np.add.at(self.h, (self.source, self.cls), 1.0)
        self.adatoms = np.array([bin(c).count("1") for c in order], float)

    def solve(self, k, t=T_END, start=0):
        """Master equation with extra rows that integrate the event rates."""
        n, r = self.n, k[self.cls]
        rows = np.concatenate([self.target, self.source, n + 1 + self.cls,
                               np.full(n, n + 4)])
        cols = np.concatenate([self.source, self.source, self.source,
                               np.arange(n)])
        vals = np.concatenate([r, -r, r, self.adatoms])
        gen = coo_matrix((vals, (rows, cols)), shape=(n + 5, n + 5)).tocsr()
        p0 = np.zeros(n + 5)
        p0[start] = 1.0
        p = expm_multiply(gen * t, p0)
        return {"P": p[n], "N": p[n+1:n+4], "adatom_time": p[n+4],
                "dPdt": (gen @ p)[n], "norm": p[:n+1].sum()}


def simulate(model, k, runs, rng):
    """Ordinary kinetic Monte Carlo, many independent runs side by side."""
    prop = model.h * k
    total = prop.sum(axis=1)
    cum = np.concatenate([[0.0], np.cumsum(k[model.cls])])
    state, clock = np.zeros(runs, int), np.zeros(runs)
    count, integral = np.zeros((3, runs)), np.zeros((3, runs))
    last_gap = np.zeros((3, runs))
    active = np.arange(runs)
    while active.size:
        s = state[active]
        wait = rng.exponential(size=active.size) / total[s]
        left = T_END - clock[active]
        fires = wait < left
        integral[:, active] += prop[s].T * np.minimum(wait, left)
        last_gap[:, active[~fires]] = prop[s[~fires]].T * left[~fires]
        active, s = active[fires], s[fires]
        clock[active] += wait[fires]
        pick = cum[model.first[s]] + rng.random(active.size) * total[s]
        e = np.searchsorted(cum, pick, side="right") - 1
        e = np.clip(e, model.first[s], model.first[s + 1] - 1)
        count[model.cls[e], active] += 1
        state[active] = model.target[e]
        active = active[model.target[e] != model.n]
    return (state == model.n).astype(float), count, integral, last_gap


def sample_path(model, k, rng):
    """One recorded path: (state, dwell time, event class or -1 at the end)."""
    state, left, path = 0, T_END, []
    while state != model.n:
        total = (k * model.h[state]).sum()
        wait = rng.exponential() / total
        if wait >= left:
            path.append((state, left, -1))
            break
        options = np.arange(model.first[state], model.first[state + 1])
        e = rng.choice(options, p=k[model.cls[options]] / total)
        path.append((state, wait, model.cls[e]))
        state, left = model.target[e], left - wait
    return path


def log_density(model, path, k):
    """Waiting-time densities times selection probabilities."""
    value = 0.0
    for state, dwell, c in path:
        total = (k * model.h[state]).sum()
        value -= total * dwell
        if c >= 0:
            value += np.log(total) + np.log(k[c] / total)
    return value


def scaled(k, j, step):
    new = k.copy()
    new[j] *= np.exp(step)
    return new


def covariance(f, w):
    d = (f - f.mean()) * (w - w.mean())
    return d.sum() / (len(d) - 1), d.std() / np.sqrt(len(d))


def agree(estimate, error, reference):
    assert abs(estimate - reference) < 5 * error, (estimate, error, reference)


rng = np.random.default_rng(20240611)
terrace = Terrace(4, 4)
k = rate_constants()
kT = KB * TEMPERATURE
print(f"kT = {kT:.6f} eV; configurations without nucleus = {terrace.n}")
for name, value in zip(NAMES, k):
    print(f"rate constant {name} = {value:.4f} 1/s")

# Derivative of the path density, path by path
worst, shown = 0.0, False
for _ in range(40):
    path = sample_path(terrace, k, rng)
    n_ev = np.array([sum(c == j for _, _, c in path) for j in range(3)])
    integ = sum(k * terrace.h[s] * dwell for s, dwell, _ in path)
    slope = np.array([(log_density(terrace, path, scaled(k, j, 1e-4))
                       - log_density(terrace, path, scaled(k, j, -1e-4))) / 2e-4
                      for j in range(3)])
    worst = max(worst, np.abs(slope - (n_ev - integ)).max())
    if not shown and n_ev.min() > 0:
        shown = True
        for j in range(3):
            print(f"one path, {NAMES[j]}: N = {n_ev[j]}, integral = "
                  f"{integ[j]:.4f}, W = {n_ev[j]-integ[j]:.4f}, "
                  f"numerical slope = {slope[j]:.4f}")
assert shown and worst < 1e-5
print(f"largest slope mismatch over 40 paths = {worst:.1e}")

# Poisson process, f = 1/(1+n): explicit sum against derivative of closed mean
lam, n = 1.5, np.arange(200)
poisson_sum = np.sum(poisson.pmf(n, lam) * (n - lam) / (1 + n))


def mean_f(x):
    return (1 - np.exp(-x)) / x


poisson_fd = (mean_f(lam*np.exp(1e-4)) - mean_f(lam*np.exp(-1e-4))) / 2e-4
assert abs(poisson_sum - poisson_fd) < 1e-7
print(f"Poisson mean {lam}, f=1/(1+n): <fW> = {poisson_sum:.6f}, "
      f"derivative = {poisson_fd:.6f}")

# Master-equation reference
ref = terrace.solve(k)
assert abs(ref["norm"] - 1) < 1e-9
P = ref["P"]
step = 1e-3
S_ref, dNdesc_ref = np.zeros(3), 0.0
for j in range(3):
    up, down = (terrace.solve(scaled(k, j, s)) for s in (step, -step))
    S_ref[j] = (up["P"] - down["P"]) / (2 * step)
    if j == 2:
        dNdesc_ref = (up["N"][2] - down["N"][2]) / (2 * step)
assert abs(S_ref.sum() - T_END * ref["dPdt"]) < 1e-5
assert np.all(np.abs(S_ref) <= np.sqrt(P * (1 - P) * ref["N"]))

# Unperturbed simulations
f, N, A, gap = simulate(terrace, k, N_RUNS, rng)
W = N - A
root = np.sqrt(N_RUNS)
agree(f.mean(), f.std() / root, P)
print(f"runs = {N_RUNS}; nucleation probability: simulated {f.mean():.5f} "
      f"+- {f.std()/root:.5f}, master eq. {P:.5f}")
S_err = np.zeros(3)
for j in range(3):
    S, S_err[j] = covariance(f, W[j])
    raw, raw_err = (f * W[j]).mean(), (f * W[j]).std() / root
    agree(S, S_err[j], S_ref[j])
    agree(raw, raw_err, S_ref[j])
    agree(W[j].mean(), W[j].std() / root, 0.0)
    sq = (W[j] - W[j].mean())**2
    agree(sq.mean(), sq.std() / root, ref["N"][j])
    for i in range(j):
        agree(*covariance(W[i], W[j]), 0.0)
    print(f"dP/dln k {NAMES[j]}: covariance {S:.5f} +- {S_err[j]:.5f}, "
          f"master eq. {S_ref[j]:.5f}")
    print(f"  raw product {raw:.5f} +- {raw_err:.5f}; bound "
          f"{np.sqrt(P*(1-P)*ref['N'][j]):.4f}")
    print(f"  mean W = {W[j].mean():.4f}, var W = {sq.mean():.4f}, "
          f"master-eq. mean count = {ref['N'][j]:.4f}")
print(f"sum of derivatives = {S_ref.sum():.5f}; t dP/dt = "
      f"{T_END*ref['dPdt']:.5f}")

# Path functional, without and with explicit dependence on the rate constant
est, err = covariance(N[2], W[2])
agree(est, err, dNdesc_ref)
explicit = (A[2] - A[2].mean()) * W[2] + A[2]
agree(explicit.mean(), explicit.std() / root, dNdesc_ref)
print(f"d<N_descent>/dln k_descent: from count {est:.4f} +- {err:.4f}, "
      f"master eq. {dNdesc_ref:.4f}")
print(f"  from integral: covariance {covariance(A[2], W[2])[0]:.4f} + explicit "
      f"{A[2].mean():.4f} = {explicit.mean():.4f}")

# Unbiased for small batches of runs; divisor n instead of n-1 is biased
size = 10
fb, wb = f.reshape(-1, size), W[0].reshape(-1, size)
batch = ((fb - fb.mean(1, keepdims=True)) * wb).sum(1) / (size - 1)
b_err = batch.std() / np.sqrt(len(batch))
agree(batch.mean(), b_err, S_ref[0])
short = batch.mean() * (size - 1) / size
assert abs(short - S_ref[0]) > 5 * b_err
print(f"batches of {size}, deposition: divisor n-1 {batch.mean():.5f} +- "
      f"{b_err:.5f}, divisor n {short:.5f}")

# Dropping the last eventless interval spoils the weight
W_cut = W[0] + gap[0]
cut, cut_err = covariance(f, W_cut)
assert W_cut.mean() > 10 * W_cut.std() / root
assert abs(cut - S_ref[0]) > 5 * cut_err
print(f"last interval dropped, deposition: mean W = {W_cut.mean():.4f}, "
      f"derivative = {cut:.5f}")

# Independent finite-difference runs at the same total number of runs
h_fd = 0.1
half = N_RUNS // 2
f_up = simulate(terrace, scaled(k, 1, h_fd), half, rng)[0]
f_dn = simulate(terrace, scaled(k, 1, -h_fd), half, rng)[0]
fd = (f_up.mean() - f_dn.mean()) / (2 * h_fd)
fd_err = np.sqrt((f_up.var() + f_dn.var()) / half) / (2 * h_fd)
agree(fd, fd_err, S_ref[1])
print(f"finite-difference runs, exchange, step {h_fd} in ln k: {fd:.5f} +- "
      f"{fd_err:.5f}")
print(f"  variance ratio to covariance estimator = {(fd_err/S_err[1])**2:.2f}")

# Barriers and temperature from the same weights
W_E = -(W[1] + W[2]) / kT
W_step = -W[2] / kT
W_T = (E_EXCHANGE * W[1] + (E_EXCHANGE + E_STEP) * W[2]) / (kT * TEMPERATURE)
cases = (("exchange barrier", "1/eV", W_E, "e_ex", E_EXCHANGE, 1e-5),
         ("step barrier", "1/eV", W_step, "e_step", E_STEP, 1e-5),
         ("temperature", "1/K", W_T, "temp", TEMPERATURE, 1e-2))
slope_E = 0.0
for title, unit, weight, key, x0, dx in cases:
    pair = [terrace.solve(rate_constants(**{key: x0 + s * dx}))["P"]
            for s in (1, -1)]
    exact_slope = (pair[0] - pair[1]) / (2 * dx)
    slope_E = exact_slope if key == "e_ex" else slope_E
    est, err = covariance(f, weight)
    agree(est, err, exact_slope)
    print(f"dP/d({title}) = {est:.5f} +- {err:.5f} {unit}, "
          f"master eq. {exact_slope:.5f}")

# Stationary start that depends on the rate constant: two-state site
ka, kd, tt = 0.3, 0.5, 2.0


def occupied(ka_start, ka_run):
    theta = ka_start / (ka_start + kd)
    gen = np.array([[-ka_run, kd], [ka_run, -kd]])
    return (expm(gen * tt) @ np.array([1 - theta, theta]))[1]


kp, km = ka * np.exp(1e-4), ka * np.exp(-1e-4)
dynamic = (occupied(ka, kp) - occupied(ka, km)) / 2e-4
initial = (occupied(kp, ka) - occupied(km, ka)) / 2e-4
theta = ka / (ka + kd)
decay = np.exp(-(ka + kd) * tt)
assert abs(dynamic - theta * (1 - theta) * (1 - decay)) < 1e-7
assert abs(initial - theta * (1 - theta) * decay) < 1e-7
print(f"stationary start, gain {ka} 1/s, loss {kd} 1/s, window {tt} s:")
print(f"  path part {dynamic:.5f} + initial part {initial:.5f} = "
      f"{dynamic+initial:.5f}")

# Exchange keeps each adatom on its sublattice


def pair_meets(a, b):
    config = (1 << terrace.site[a]) | (1 << terrace.site[b])
    no_flux = np.array([0.0, k[1], k[2]])
    return terrace.solve(no_flux, start=terrace.ids[config])["P"]


same, opposite = pair_meets((1, 1), (2, 2)), pair_meets((1, 1), (2, 3))
assert abs(same) < 1e-12 and opposite > 0.01
print(f"two adatoms, no flux, meeting probability in {T_END:.0f} s: "
      f"same sublattice {abs(same):.1f}, opposite {opposite:.4f}")

# Size of neglected effects
wide = Terrace(4, 5).solve(k)["P"]
landed = 20 * FLUX * T_END      # 20 sites adjoin the edges of a 5 x 5 island
print(f"island growth: {landed:.1f} atoms land at edge, {ref['N'][2]:.2f} "
      f"descend; P on 4x5 terrace = {wide:.5f}")
hops = 4 * PREFACTOR * np.exp(-0.5 / kT) * ref["adatom_time"]
print(f"ordinary hops (rough barrier 0.5 eV) per run = {hops:.1e}")
breakup = 8 * k[1] * np.exp(-0.2 / kT) * T_END
print(f"dimer break-ups (rough bond 0.2 eV) per run < {breakup:.1e}")
wigner = 1 + (const.h * 3e12 / (const.k * TEMPERATURE))**2 / 24
shift = np.log(wigner) * (S_ref[1] + S_ref[2])
print(f"tunnelling factor (rough 3 THz barrier mode) = {wigner:.3f}, "
      f"change of P = {shift:.5f}")
for dE in (0.01, -0.01):
    moved = terrace.solve(rate_constants(e_ex=E_EXCHANGE + dE))["P"]
    print(f"exchange barrier {dE:+.2f} eV: P = {moved:.5f}, linear estimate "
          f"{P + slope_E*dE:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
kT = 0.008617 eV; configurations without nucleus = 1234
rate constant deposition = 0.0200 1/s
rate constant exchange = 2.5151 1/s
rate constant descent = 0.2469 1/s
one path, deposition: N = 3, integral = 3.2000, W = -0.2000, numerical slope = -0.2000
one path, exchange: N = 19, integral = 20.2274, W = -1.2274, numerical slope = -1.2274
one path, descent: N = 2, integral = 1.7166, W = 0.2834, numerical slope = 0.2834
largest slope mismatch over 40 paths = 6.2e-08
Poisson mean 1.5, f=1/(1+n): <fW> = -0.294783, derivative = -0.294783
runs = 300000; nucleation probability: simulated 0.42370 +- 0.00090, master eq. 0.42386
dP/dln k deposition: covariance 0.52671 +- 0.00106, master eq. 0.52850
  raw product 0.52688 +- 0.00160; bound 0.7896
  mean W = 0.0004, var W = 2.5463, master-eq. mean count = 2.5533
dP/dln k exchange: covariance 0.02543 +- 0.00370, master eq. 0.02721
  raw product 0.02057 +- 0.00459; bound 2.0642
  mean W = -0.0115, var W = 17.4655, master-eq. mean count = 17.4486
dP/dln k descent: covariance -0.18067 +- 0.00096, master eq. -0.17972
  raw product -0.18021 +- 0.00116; bound 0.5732
  mean W = 0.0011, var W = 1.3513, master-eq. mean count = 1.3453
sum of derivatives = 0.37599; t dP/dt = 0.37599
d<N_descent>/dln k_descent: from count 0.8074 +- 0.0034, master eq. 0.7973
  from integral: covariance -0.5438 + explicit 1.3451 = 0.8012
batches of 10, deposition: divisor n-1 0.52684 +- 0.00121, divisor n 0.47415
last interval dropped, deposition: mean W = 0.4123, derivative = 0.35219
finite-difference runs, exchange, step 0.1 in ln k: 0.03437 +- 0.00902
  variance ratio to covariance estimator = 5.96
dP/d(exchange barrier) = 18.01541 +- 0.44369 1/eV, master eq. 17.69867
dP/d(step barrier) = 20.96641 +- 0.11151 1/eV, master eq. 20.85584
dP/d(temperature) = -0.04923 +- 0.00112 1/K, master eq. -0.04842
stationary start, gain 0.3 1/s, loss 0.5 1/s, window 2.0 s:
  path part 0.18706 + initial part 0.04732 = 0.23437
two adatoms, no flux, meeting probability in 10 s: same sublattice 0.0, opposite 0.7990
island growth: 4.0 atoms land at edge, 1.35 descend; P on 4x5 terrace = 0.54282
ordinary hops (rough barrier 0.5 eV) per run = 8.0e-12
dimer break-ups (rough bond 0.2 eV) per run < 1.7e-08
tunnelling factor (rough 3 THz barrier mode) = 1.086, change of P = -0.01264
exchange barrier +0.01 eV: P = 0.55501, linear estimate 0.60085
exchange barrier -0.01 eV: P = 0.23531, linear estimate 0.24688
ALL CHECKS PASSED
```
